Spectrum and exceptional point of the driven two-level Liouvillian

Premises. An atom at rest has a ground state |g⟩ and an excited state |e⟩, separated by ħω₀. A classical field of frequency ω drives it with real Rabi frequency Ω > 0 and detuning Δ = ω − ω₀. Spontaneous emission into a Markovian reservoir at zero temperature empties |e⟩ at the rate γ > 0, and there is no other damping. In the frame rotating at ω, in the rotating-wave approximation, and with H the Hamiltonian divided by ħ, the density matrix obeys

dρ/dt = ℒρ = −i[H, ρ] + γσρσ† − (γ/2)(σ†σρ + ρσ†σ),   (1)

H = −Δσ†σ + (Ω/2)(σ + σ†),   σ = |g⟩⟨e|.

All results below hold under these premises. The map ℒ is the Liouvillian. An exceptional point is a choice of parameters at which a matrix lacks a full set of eigenvectors. Matrices are written row by row.

Problem 1. Beside "write ℒ as a matrix": the fourth component

The Bloch vector has three components, but ℒ acts on a space of dimension four. Find a real 4 × 4 matrix for ℒ and identify the extra component.

Solution. The matrix elements of (1) are

dρ_ee/dt = −dρ_gg/dt = −Ω Im ρ_eg − γρ_ee,

dρ_eg/dt = (iΔ − γ/2)ρ_eg + i(Ω/2)(ρ_ee − ρ_gg).

Define s = ρ_ee + ρ_gg, w = ρ_ee − ρ_gg and ρ_eg = (u − iv)/2. Separating real and imaginary parts gives

ds/dt = 0,
du/dt = −(γ/2)u + Δv,
dv/dt = −Δu − (γ/2)v − Ωw,
dw/dt = −γs + Ωv − γw.   (2)

On the column (s, u, v, w) the Liouvillian therefore acts as

L = [[0, 0, 0, 0], [0, −γ/2, Δ, 0], [0, −Δ, −γ/2, −Ω], [−γ, 0, Ω, −γ]].

The extra component is the trace s. Its conservation makes the first row vanish, so L has the eigenvalue 0. The other three eigenvalues are those of the lower right 3 × 3 block, called M.

Problem 2. Beside "set the derivatives to zero": whether that state is reached

Find the stationary value of p = ρ_ee at arbitrary detuning, and prove that every initial state approaches the stationary state.

Solution. Put s = 1, so that w = 2p − 1. With vanishing derivatives, the u equation of (2) gives u = 2Δv/γ, and the w equation gives v = 2γp/Ω. The v equation becomes

(Δ² + γ²/4)p = (Ω²/4)(1 − 2p).

Its solution, marked ss for steady state, is

p_ss = (Ω²/4)/(Δ² + γ²/4 + Ω²/2).   (3)

As a function of Δ this is a Lorentzian with full width at half maximum √(γ² + 2Ω²).

The difference δ = (δu, δv, δw) between any state and the stationary one obeys dδ/dt = Mδ. The entries Δ and Ω form the antisymmetric part of M and cancel from the rate of change of the length:

d|δ|²/dt = −γ(δu² + δv²) − 2γδw² ≤ −γ|δ|².

Hence |δ(t)| ≤ |δ(0)| exp(−γt/2), and every initial state converges to the stationary one.

Problem 3. Beside "the eigenvalues are": the origin of 3γ/4 and γ/4

Find the characteristic polynomial of L and its roots on resonance.

Solution. Expansion along the first row gives det(λ − L) = λP(λ), where

P(λ) = det(λ − M) = (λ + γ)[(λ + γ/2)² + Δ²] + Ω²(λ + γ/2).   (4)

At Δ = 0 the component u decouples and decays at the rate γ/2. The pair (δv, δw) evolves with the block

B = [[−γ/2, −Ω], [Ω, −γ]] = −(3γ/4)𝟙 + N,

N = [[γ/4, −Ω], [Ω, −γ/4]],

where 𝟙 is the unit matrix. Thus 3γ/4 is the mean of the damping rates of v and w, and γ/4 is half their difference. Multiplying out gives

N² = κ²𝟙,   κ = √(γ²/16 − Ω²).   (5)

Since N is traceless, its eigenvalues are ±κ. The resonant spectrum of the Liouvillian is

0,   −γ/2,   λ± = −3γ/4 ± √(γ²/16 − Ω²).   (6)

For Ω < γ/4 we have 0 < κ < γ/4, so λ± are real and lie between −γ and −γ/2. For Ω > γ/4 write κ = iμ with μ = √(Ω² − γ²/16): the pair has the common damping rate 3γ/4 and oscillates at the angular frequency μ. In both cases the four eigenvalues are distinct and L is diagonalisable. The remaining case is Ω = γ/4.

Problem 4. Beside "the eigenvalues coincide": what happens to the eigenvectors

A repeated eigenvalue does not by itself imply a Jordan block. Show that one forms at Δ = 0, Ω = γ/4, and find the propagator of the block B on both sides of this point and at it.

Solution. Substitution shows that q± = (Ω, γ/4 ∓ κ) satisfy Nq± = ±κq±. For real κ their scalar product is 2Ω² and the product of their lengths is γΩ/2. For imaginary κ the Hermitian scalar product has modulus γΩ/2 and the product of the lengths is 2Ω². The normalised overlap therefore has the modulus

Ω/(γ/4) for Ω ≤ γ/4,   (γ/4)/Ω for Ω ≥ γ/4.

It reaches 1 at Ω = γ/4, where the two eigenvectors become parallel. There

N = (γ/4)[[1, −1], [1, −1]],

which is nonzero although its square vanishes. Its null space is the single direction a = (1, 1). The vector b = (2/γ)(1, −1) satisfies Nb = a, so in the basis (a, b) the block B becomes

J = [[−3γ/4, 1], [0, −3γ/4]].

The stationary state, the u direction, a and b form a basis in which L consists of the entries 0 and −γ/2 and the Jordan block J. This is the Liouvillian exceptional point.

For the propagator, use (5) to sum the even and odd powers in the exponential series separately:

exp(Bt) = exp(−3γt/4)[cosh(κt)𝟙 + (sinh(κt)/κ)N].   (7)

At κ = 0 the series for exp(Nt) ends after its linear term:

exp(Bt) = exp(−3γt/4)(𝟙 + tN).   (8)

Equation (8) is also the limit of (7) as κ → 0. The term t exp(−3γt/4) is present unless N annihilates the initial deviation, that is, unless δv(0) = δw(0).

Problem 5. Beside "t exp(−3γt/4)": a signal that contains it

Find p(t) on resonance for an atom that starts in |g⟩, and the intensity correlation of its stationary fluorescence.

Solution. At Δ = 0, equation (3) gives p_ss = Ω²/(γ² + 2Ω²). The ground state has v = 0 and w = −1, so

δv(0) = −2γp_ss/Ω,   δw(0) = −2p_ss.

Acting with N on this pair gives the w component Ωδv(0) − (γ/4)δw(0) = −(3γ/2)p_ss. Since p − p_ss = δw/2, equation (7) yields

p(t) = p_ss{1 − exp(−3γt/4)[cosh(κt) + (3γ/(4κ)) sinh(κt)]}.   (9)

The two exponentials exp(λ±t) enter the subtracted term with weights (1/2)[1 ± 3γ/(4κ)]. These diverge with opposite signs as κ → 0, while the sum of the two contributions stays finite. At Ω = γ/4, where p_ss = 1/18, the result is

p(t) = (1/18)[1 − (1 + 3γt/4) exp(−3γt/4)].   (10)

Differentiating (9) gives

dp/dt = (Ω²/2) exp(−3γt/4) sinh(κt)/κ.

For Ω ≤ γ/4 this is positive at all t > 0, so the population rises monotonically. For Ω > γ/4 the last factor is sin(μt)/μ, and p has its first maximum at t = π/μ, with

p_max/p_ss − 1 = exp[−3πγ/(4μ)].   (11)

The exceptional point thus separates monotonic rise from overshoot, and the overshoot tends to zero as that point is approached from above.

The quantum regression theorem, applied to the Markovian equation (1), gives the normalised intensity correlation at delay τ ≥ 0:

g⁽²⁾(τ) = Tr[σ†σ exp(ℒτ)(σρ_ssσ†)]/p_ss².

Because σρ_ssσ† = p_ss|g⟩⟨g|, each emission restarts the evolution just solved, and g⁽²⁾(τ) = p(τ)/p_ss. At the exceptional point

1 − g⁽²⁾(τ) = (1 + 3γτ/4) exp(−3γτ/4).   (12)

Problem 6. Beside "non-Hermitian Hamiltonian": a different exceptional point

Drop the jump term γσρσ† from (1) and locate the exceptional point of the resulting effective Hamiltonian at Δ = 0.

Solution. The remaining terms read −i(Kρ − ρK†), with K = H − (iγ/2)σ†σ. In the basis (|e⟩, |g⟩),

K = [[−iγ/2, Ω/2], [Ω/2, 0]].

Its eigenvalues are −iγ/4 ± √(Ω²/4 − γ²/16). They coincide at Ω = γ/2, and since K is not a multiple of 𝟙, it then has a single eigenvector. At that drive the full Liouvillian has the distinct eigenvalues λ± = −3γ/4 ± i√3 γ/4. The evolution without jumps, which loses trace at the rate γρ_ee, therefore has its exceptional point at twice the Rabi frequency found for ℒ.

Problem 7. Beside "on resonance": how much detuning is allowed

Find all Δ and Ω at which L has an exceptional point.

Solution. By (4), P(0) > 0, so the eigenvalue 0 is simple and a repeated eigenvalue must be a root of P. With x = λ/γ + 1/2,

P/γ³ = x³ + x²/2 + x(Δ² + Ω²)/γ² + Δ²/(2γ²).

A repeated root of a real cubic is real, because a repeated complex root and its conjugate would require degree four. Call it x = −y. The roots sum to −1/2, so the cubic equals (x + y)²(x + 1/2 − 2y). Comparing coefficients gives

Δ²/γ² = y²(1 − 4y),   Ω²/γ² = y(1 − 2y)².   (13)

Real Δ and positive Ω require 0 < y ≤ 1/4. The end y = 1/4 is the point of Problem 4.

For Δ ≠ 0, the first row of the eigenvalue equation for M fixes v in terms of u, and the second row then fixes w. Each eigenvalue has a single eigenvector, so every point of the curve (13) is exceptional.

The derivative of y²(1 − 4y) is 2y(1 − 6y), which places the maximum at y = 1/6. Exceptional points therefore exist for

|Δ| ≤ γ/(6√3)   (14)

and for no larger detuning. At the bound, Ω = √6 γ/9 and the third root joins the other two, giving a 3 × 3 Jordan block with eigenvalue −2γ/3.

Problem 8. Beside "for a single trapped ion": the scales in the laboratory

Model a trapped Mg⁺ ion, driven at the wavelength λ_L = 280 nm, as a closed two-level system at rest with an assumed decay rate γ/(2π) = 40 MHz. The numbers that follow belong to this model. Take the light as a travelling wave whose polarisation matches the transition dipole. Find the intensity at the resonant exceptional point, the fluorescence there, and the effect of changing intensity or detuning.

Solution. Let d be the magnitude of the dipole matrix element and E₀ the field amplitude. Then ħΩ = dE₀, and the intensity is I = ε₀cE₀²/2. The free-space spontaneous emission rate is γ = ω₀³d²/(3πε₀ħc³), with ω₀ = 2πc/λ_L. Eliminating d and E₀ gives

2Ω²/γ² = I/I_sat,   I_sat = πhcγ/(3λ_L³) = 2380 W/m².

The exceptional point lies at Ω/(2π) = 10 MHz, which requires

I_EP = I_sat/8 = 298 W/m².

The u component then decays with the time constant 2/γ = 7.96 ns, and the Jordan block with 4/(3γ) = 5.31 ns. The ion emits γp_ss = γ/18 = 1.40 × 10⁷ photons per second. By (12), g⁽²⁾ reaches 1/2 when z = 3γτ/4 solves (1 + z)exp(−z) = 1/2. The root is z = 1.68, a delay of 8.90 ns.

In terms of intensity, (5) reads κ = (γ/4)√(1 − I/I_EP), so the splitting grows as the square root of the intensity offset. At I = 0.99 I_EP the two decay times −1/λ± are already 5.49 ns and 5.13 ns. At I = 16 I_EP, where Ω = γ, the correlation oscillates at μ/(2π) = 38.7 MHz. Its first maximum comes at 12.9 ns and, by (11), exceeds 1 by 0.0877.

With the intensity held at I_EP, equation (3) gives a fluorescence line whose full width at half maximum, in ordinary frequency, is 42.4 MHz. At Δ = γ/2 the population falls from 1/18 to 1/34, and the emission to 7.39 × 10⁶ photons per second. By (14), the model ion can be brought to an exceptional point by adjusting the intensity as long as |Δ|/(2π) does not exceed 3.85 MHz.